# Threshold of a Double-Gated Vertical GaN Fin, part 1

(Sections cited here and not found follow in the second part.)

## Two width laws from depletion and oxide charge

The form of the threshold voltage follows from dimensions and symmetry. Take an n-type fin of width \(W\), uniformly doped with \(N\) donors per volume, between two identical gates. To turn it off, the gates must drive the electrons out and leave the donor charge behind. Poisson's equation is linear in charge, so the voltages due to the bare donors are proportional to \(qN\), where \(q>0\) is the elementary charge. By symmetry the field vanishes on the midplane, and each gate terminates the field of half the donors, a charge \(qNW/2\) per gate area, whatever the oxide may be. The voltage across half the fin can therefore depend only on \(qN\), \(W\) and the fin's permittivity \(\varepsilon_s\). The one combination that is linear in \(qN\) and has the unit of volts is \(qNW^2/\varepsilon_s\). The voltage across an oxide is charge per area divided by capacitance per area \(C\), hence proportional to \(qNW/C\). With \(V_{FB}\) the gate voltage at which the bands are flat,

\[
V_T=V_{FB}-\alpha\,\frac{qNW^2}{\varepsilon_s}-\beta\,\frac{qNW}{C}.
\]

The minus signs express that a negative gate swing, counted from flat band, is needed to repel electrons. The charge sharing already gives \(\beta=1/2\). The number \(\alpha\) requires the potential profile, and the word threshold requires a definition.

Let \(x\) run across the fin, with \(x=0\) at the centre and the oxide interfaces at \(x=\pm W/2\). The current flows along the vertical direction \(y\). The gated length is taken to be so large that the potential far from both ends depends on \(x\) alone; the second half of the text removes this assumption. The source is the reference for voltages, and the drain voltage is small, so the electrons share one Fermi level. Holes are left out. The electrons are nondegenerate, and the electrostatic potential \(\phi\) is set to zero where their density equals \(N\). Then

\[
n(x)=N e^{\phi(x)/\vartheta},\qquad \vartheta=\frac{kT}{q}.
\]

A higher potential lowers the electron's energy and raises its density. The thermal voltage \(\vartheta\) is 25.85 mV at 300 K.

At flat band \(\phi=0\) throughout the fin, and without interface charge the oxide carries no field either. The vacuum level is then the same everywhere, and energies can be counted from it. The gate's Fermi level lies at \(-\Phi_M\), where \(\Phi_M\) is the work function. The fin's Fermi level lies at \(-\chi-(E_C-E_F)\), where \(\chi\) is the electron affinity and \(E_C\) the conduction-band edge. A positive gate voltage lowers the gate's Fermi level relative to the source by \(qV_G\), so

\[
qV_{FB}^{0}=-\chi-(E_C-E_F)-(-\Phi_M)=\Phi_M-\chi-(E_C-E_F).
\]

For nondegenerate electrons \(n=N_c e^{-(E_C-E_F)/kT}\), with the effective density of band states \(N_c=2(mkT/2\pi\hbar^2)^{3/2}\) and the effective mass \(m\). Setting \(n=N\) gives \(E_C-E_F=kT\ln(N_c/N)\), and therefore

\[
V_{FB}^{0}=\frac{\Phi_M-\chi}{q}-\vartheta\ln\frac{N_c}{N}.
\]

Now let each interface hold a fixed charge \(Q_f\) per area. The potential on the gate side of the oxide is \(V_G-V_{FB}^0\): it is zero at the flat-band condition just found, and it rises one for one with \(V_G\). The oxide has thickness \(t\) and permittivity \(\varepsilon_{ox}\), so \(C=\varepsilon_{ox}/t\). With no charge inside the oxide its potential gradient at the right-hand interface is \((V_G-V_{FB}^0-\phi_s)/t\), where \(\phi_s=\phi(W/2)\). Gauss's law says that the displacement \(-\varepsilon\phi'\) increases by \(Q_f\) on crossing the interface outward:

\[
-C(V_G-V_{FB}^0-\phi_s)+\varepsilon_s\phi'(W/2)=Q_f .
\]

Solving for the term with \(\phi'\) and collecting the constants gives

\[
\varepsilon_s\phi'(W/2)=C\,(V_G-V_{FB}-\phi_s),
\qquad V_{FB}=V_{FB}^0-\frac{Q_f}{C}.
\]

Positive fixed charge attracts electrons and lowers the flat-band voltage. Its contribution does not depend on \(W\), provided that \(Q_f\) is the same on fins of all widths.

Inside the fin the charge density is \(q(N-n)\), and Poisson's equation reads

\[
\phi''=-\frac{qN}{\varepsilon_s}\left(1-e^{\phi/\vartheta}\right),\qquad \phi'(0)=0 .
\]

Well below threshold \(\phi\) is negative by many thermal voltages everywhere in the fin, and the exponential can be dropped. One integration from the centre gives \(\phi'(x)=-qNx/\varepsilon_s\). A second gives

\[
\phi(x)=\phi_c-\frac{qN}{2\varepsilon_s}x^2,
\]

where \(\phi_c\) is the centre potential. The centre has the highest potential, so the last electrons to be removed, and the first to return, are there. At the surface \(x=W/2\),

\[
\phi_s=\phi_c-\frac{qNW^2}{8\varepsilon_s},\qquad
\varepsilon_s\phi'(W/2)=-\frac{qNW}{2}.
\]

The factor \(1/8\) is the \(1/2\) of the parabola times the \(1/4\) from \((W/2)^2\). Putting both expressions into the boundary condition gives

\[
-\frac{qNW}{2}=C\left(V_G-V_{FB}-\phi_c+\frac{qNW^2}{8\varepsilon_s}\right).
\]

Division by \(C\) and solution for the gate voltage give

\[
V_G=V_{FB}+\phi_c-\frac{qNW^2}{8\varepsilon_s}-\frac{qNW}{2C}.
\]

In the depleted regime the centre potential thus follows the gate voltage with unit slope. The threshold is defined as the gate voltage at which this straight line, extrapolated upward, reaches \(\phi_c=0\), the value for a neutral fin:

\[
\boxed{V_T=V_{FB}-aW^2-bW,\qquad
a=\frac{qN}{8\varepsilon_s},\qquad b=\frac{qN}{2C}.}
\]

The word extrapolated matters. Near \(\phi_c=0\) the neglected electrons are no longer few, and the true centre potential bends away from the line. The definition refers to the line, which is sharp, and the bending is treated in the second half.

For an example take \(W=200\) nm, \(N=2\times10^{16}\ \mathrm{cm^{-3}}\), \(t=15\) nm and relative permittivities 9.5 across the fin and 9.0 in the oxide. Let \(\Phi_M=5.1\) eV, \(\chi=4.1\) eV, \(m=0.2\) electron masses and \(Q_f=0\). At 300 K the band density is \(2.244\times10^{18}\ \mathrm{cm^{-3}}\), so

\[
V_{FB}=1.0-0.02585\,\ln\frac{2.244\times10^{18}}{2\times10^{16}}
=1.0-0.122=0.878\ \mathrm{V}.
\]

The coefficients are \(a=4.762\ \mathrm{V/\mu m^2}\) and \(b=0.3016\ \mathrm{V/\mu m}\). The depletion term is \(4.762\times0.2^2=0.1905\) V, the oxide term is \(0.3016\times0.2=0.0603\) V, and

\[
V_T=0.8780-0.1905-0.0603=0.627\ \mathrm{V}.
\]

The separation into two powers of the width was tested on numerical solutions of the Poisson equation, with mobile electrons, across both oxides and the fin. For widths of 100, 150, 200, 300 and 400 nm the centre potential was computed at 2.5 V and 3.5 V below flat band and extrapolated linearly to zero. These voltages test the model without holes. In GaN, whose gap is about 3.4 eV, holes in equilibrium would collect at the fin surfaces at the lower voltage, and the straight line would not extend that far. The resulting thresholds agree with the formula to the four decimals shown in the numerical output. A quadratic polynomial fitted to them has the coefficients \(-4.7619\ \mathrm{V/\mu m^2}\) and \(-0.3016\ \mathrm{V/\mu m}\).

The two terms are equal at the width

\[
W_*=\frac ba=\frac{qN}{2C}\,\frac{8\varepsilon_s}{qN}
=\frac{4\varepsilon_s}{C}=4\,\frac{\varepsilon_s}{\varepsilon_{ox}}\,t ,
\]

from which the doping has dropped out. Here \(W_*=4\times(9.5/9.0)\times15=63.3\) nm. In a narrower fin most of the shift from flat band falls across the oxide, and in a wider one most of it falls across the semiconductor. At 400 nm the terms are 0.762 V and 0.121 V.

This difference in width dependence can be used to separate the terms in data, provided the measured threshold follows the one defined here. The centre potential is not measured directly. For the five widths above, a threshold read at a fixed electron number of \(10^{8}\ \mathrm{cm^{-2}}\) per sidewall area is displaced by about \(-0.18\) V and gives fitted coefficients of \(4.72\ \mathrm{V/\mu m^2}\) and \(0.32\ \mathrm{V/\mu m}\). One read at the fixed fraction \(10^{-4}\) of \(NW\), as with a current normalized to the fin width, gives 4.99 and 0.07, so the linear coefficient depends strongly on the criterion. If \(V_{FB}\) is known, \((V_{FB}-V_T)/W=aW+b\) is a straight line in \(W\), with a slope that gives \(N/\varepsilon_s\) and an intercept that gives \(N/C\). If \(V_{FB}\) is unknown but common to all fins, three widths determine the three coefficients. A constant error of width affects them unequally. Let the true width be \(W-\delta\), where \(W\) is the nominal one. Then

\[
V_T=V_{FB}-a(W-\delta)^2-b(W-\delta)
=(V_{FB}-a\delta^2+b\delta)-aW^2-(b-2a\delta)W .
\]

The quadratic coefficient survives, while the linear one is changed by \(2a\delta\). For \(\delta=10\) nm this is \(2\times4.762\times0.01=0.095\ \mathrm{V/\mu m}\), about a third of \(b\). In this example the quadratic coefficient is therefore the safer measure of doping as far as width errors are concerned. Interface traps, treated below, act the other way round.

A device is called normally off if it does not conduct at \(V_G=0\). A necessary condition in this model is \(V_T>0\), or \(aW^2+bW<V_{FB}\). Both terms on the left are positive, so no width satisfies it unless \(V_{FB}>0\). If that holds, division by \(a\) and completion of the square give

\[
\left(W+\frac{W_*}{2}\right)^2<\frac{W_*^2}{4}+\frac{V_{FB}}{a},
\]

and the positive root yields

\[
W<W_{max}=-\frac{W_*}{2}+\sqrt{\frac{W_*^2}{4}+\frac{8\varepsilon_sV_{FB}}{qN}} .
\]

With \(V_{FB}/a=0.8780/4.762=0.1844\ \mathrm{\mu m^2}\), the root is 430.6 nm and \(W_{max}=430.6-31.7=399\) nm. A search for the width of zero threshold in the numerical solutions gives the same value.

The sensitivity to width is \(dV_T/dW=-2aW-b\). At 200 nm this is \(-(1.905+0.302)=-2.21\ \mathrm{V/\mu m}\), or \(-2.2\) mV per nanometre. Doping enters twice, because \(V_{FB}\) contains \(\vartheta\ln N\). At fixed width, oxide, temperature and gate metal,

\[
N\frac{\partial V_T}{\partial N}=\vartheta-aW^2-bW .
\]

The first term arises because the Fermi level of a more heavily doped fin lies closer to the band. In the example it is 0.026 V against 0.251 V, so additional doping lowers the threshold. Doubling \(N\) changes \(V_T\) by \(0.018-0.251=-0.233\) V.

The two terms together also measure the interval between two kinds of conduction. Between \(V_T\) and \(V_{FB}\), here 0.25 V wide, the channel lies in the body of the fin, away from the interfaces. Above \(V_{FB}\) the surface potential is positive and electrons accumulate at the oxide. The boundary condition then gives the net negative charge per gate as \(C(V_G-V_{FB}-\phi_s)\). Adding the electrons that neutralize the donors, the total number of electrons per sidewall area is \(NW+2C(V_G-V_{FB}-\phi_s)/q\). This charge balance does not depend on the statistics, but the value of \(\phi_s\) does: the Boltzmann density at the surface is already \(0.7N_c\) at 0.3 V above flat band and about \(12N_c\) at 1 V, where the electrons are in fact degenerate. In strong accumulation \(\phi_s\) changes slowly. If it is treated as constant, the straight line extrapolates to zero at \(V_G=V_{FB}+\phi_s-bW\). A threshold read in this way, from a current proportional to the total electron number, thus keeps the linear width term but not the quadratic one.

For a long fin, the threshold defined by extrapolating the depleted centre potential lies below flat band by a depletion term proportional to \(W^2\) and an oxide term proportional to \(W\), as numerical solutions confirm. What remains is the electron charge below and near threshold, and the effects of interface traps, the fin's ends and smaller corrections.
